## Beyond the first cumulant for a soft mode

I take $H=p^2/2m+m\omega_0^2x^2/2+\lambda x^4$, with $\lambda>0$ and $\omega_0^2$ of either sign, in the canonical ensemble with $\beta=1/kT$. The assumption I examine is that the difference between $H$ and a harmonic trial counts through its mean alone.

**Where it enters.** The trial $H_W$ has frequency $W$, and brackets denote its thermal averages. With $u=\beta\hbar W/2$,

$$F_W=kT\ln(2\sinh u),\qquad s=\langle x^2\rangle=\frac{\hbar}{2mW}\coth u .$$

For $V=H-H_W$ and $\delta V=V-\langle V\rangle$, the cumulant expansion in imaginary time $\tau$ reads

$$F=F_W+\langle V\rangle-\frac{1}{2\hbar}\int_0^{\beta\hbar}\langle\delta V(\tau)\,\delta V(0)\rangle\,d\tau+O(V^3).$$

The assumption cuts this after $\langle V\rangle=m(\omega_0^2-W^2)s/2+3\lambda s^2$, leaving the Bogoliubov bound $F_1\ge F$. Since $dF_W/dW=mWs$,

$$\frac{dF_1}{dW}=\left[\frac m2(\omega_0^2-W^2)+6\lambda s\right]\frac{ds}{dW}.$$

Because $s$ decreases with $W$, the minimum lies where the square bracket vanishes:

$$W^2=\omega_0^2+\frac{12\lambda s}{m},\qquad F_1=kT\ln(2\sinh u)-3\lambda s^2 .$$

**The first correction.** I keep this $W$ and restore the second cumulant. Now

$$\delta V=\lambda\,(x^4-6sx^2+3s^2).$$

In Wick's theorem the last two terms cancel the contractions within each vertex. The $4!$ pairings between the two vertices remain, giving $\langle\delta V(\tau)\delta V(0)\rangle=24\lambda^2G(\tau)^4$, where

$$G(\tau)=\langle x(\tau)x(0)\rangle=\frac{\hbar}{2mW}\,\frac{\cosh(W\tau-u)}{\sinh u}.$$

I use $\int_{-u}^{u}\cosh^4y\,dy=(12u+8\sinh2u+\sinh4u)/16$ and define the coupling $g=12\lambda s/mW^2=1-\omega_0^2/W^2$. The correction is

$$\Delta F=-\frac{12\lambda^2}{\hbar}\int_0^{\beta\hbar}G^4\,d\tau=-\frac{g^2\hbar W}{192}\,\frac{12u+8\sinh2u+\sinh4u}{\sinh^22u}.$$

It is negative, tending to $-g^2\hbar W/96$ as $u\to\infty$ and to $-g^2kT/12$ as $u\to0$. Its ratio to the term $-3\lambda s^2$ in $F_1$ is $g/12$ and $g/3$ in these limits. A double well, $\omega_0^2<0$, has $g>1$ at every temperature.

**Size for a model of SrTiO₃.** I represent the soft mode by independent oscillators, one per cubic cell of edge $a$, with polar displacement $x$ coupled to the macroscopic field through a charge $q$. I assume $m=$ 25 amu, $q=$ 8 $e$ and $\lambda=$ 1.5 eV/Å⁴, so the results below are the model's.

Shifting the trial's centre by $\bar x$ raises the bound by $(m\omega_0^2+12\lambda s)\bar x^2/2=mW^2\bar x^2/2$ to second order. At the level of $F_1$, the static dielectric constant is therefore

$$\varepsilon=\varepsilon_\infty+\frac{q^2}{\varepsilon_0a^3mW^2}.$$

The compiled values are $a=$ 3.905 Å (Zhang 2017) and $\varepsilon=$ 310 (Hong 2013), both at room temperature, and $\varepsilon_\infty=$ 5.2 (Pishtshev 2010). Taking room temperature as 300 K, I obtain $W$ from this relation. Self-consistency then gives $m\omega_0^2=$ −0.101 eV/Å², a double well, which I hold fixed when solving for $W$ at zero temperature.

For comparison I compute $F$ by diagonalising $H$ in the lowest 60 states of $H_W$.

| Quantity | $T=0$ | $T=$ 300 K |
|---|---|---|
| $\hbar W$ (meV) | 5.43 | 10.3 |
| $g$ | 1.57 | 1.16 |
| $F_1$ (meV) | 1.65 | −31.1 |
| $\Delta F$ (meV) | −0.140 | −2.82 |
| $F-F_1$, diagonalised (meV) | −0.0920 | −1.55 |

The correction amounts to 13% of the term $-3\lambda s^2$ at zero temperature and 37% at 300 K. It has the sign of $F-F_1$ but overshoots it by factors of 1.5 and 1.8, respectively. At both temperatures $F_1+\Delta F$ lies below $F$, so restoring the second cumulant gives up the upper bound.